# Ageing of an Ammonia-Peroxide Bath as a Differential-Algebraic System: test program

```python
"""Ageing of an ammonia-peroxide cleaning bath as a differential-algebraic system.

Result under test: inventories N = NH3+NH4+, P = H2O2+HO2-, charge Q, evaporated
ammonia V and formed oxygen G obey N'=-re, P'=-2rd, Q'=0, V'=re, G'=rd, with
re = ke[NH3], rd = kd[H2O2][HO2-], while three acid-base equilibria hold at all
times. The system has index 1; a two-stage Radau IIA step is third order and
keeps charge, nitrogen and peroxide balances to rounding.
Units: mol/L (written M), minutes. Ka, Kp, Kw: acidity constants of NH4+, H2O2
and water. h = [H+]; beta = derivative of the charge with respect to ln h.
Species order: NH3, NH4+, H2O2, HO2-, H+, OH-, NH3 gas, O2 gas, (H2O).
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp, simpson
from scipy.optimize import brentq

# Model inputs (round values in the regime of a 1:1:5 bath near 70 C)
N0, P0 = 2.0, 1.4
pKa, pKp, pKw = 8.0, 10.8, 12.8
Ka, Kp, Kw = 10.0**-pKa, 10.0**-pKp, 10.0**-pKw
KE, KD = 0.010, 0.030
T_END, DT = 120.0, 3.0
TEMP = const.zero_Celsius + 70.0

# Columns: NH3+H2O->NH4+OH, H2O2+OH->HO2+H2O, H2O->H+OH,
#          NH3->gas, H2O2+HO2->O2+OH+H2O
REACTIONS = np.array([
    [-1, 1, 0, 0, 0, 1, 0, 0, -1],
    [0, 0, -1, 1, 0, -1, 0, 0, 1],
    [0, 0, 0, 0, 1, 1, 0, 0, -1],
    [-1, 0, 0, 0, 0, 0, 1, 0, 0],
    [0, 0, -1, -1, 0, 1, 0, 1, 1]], dtype=float).T
ATOMS_AND_CHARGE = np.array([
    [1, 1, 0, 0, 0, 0, 1, 0, 0],
    [3, 4, 2, 1, 1, 1, 3, 0, 2],
    [0, 0, 2, 2, 0, 1, 0, 2, 1],
    [0, 1, 0, -1, 1, -1, 0, 0, 0]], dtype=float)
FAST, SLOW = REACTIONS[:8, :3], REACTIONS[:8, 3:]
INVENTORY = np.array([
    [1, 1, 0, 0, 0, 0, 0, 0],
    [0, 0, 1, 1, 0, 0, 0, 0],
    [0, 1, 0, -1, 1, -1, 0, 0],
    [0, 0, 0, 0, 0, 0, 1, 0],
    [0, 0, 0, 0, 0, 0, 0, 1]], dtype=float)
SOURCE = INVENTORY @ SLOW
RADAU = np.array([[5/12, -1/12], [3/4, 1/4]])
EULER = np.array([[1.0]])


def log_constants(ka, kp, kw):
    return np.log([kw/ka, kp/kw, kw])


LNK = log_constants(Ka, Kp, Kw)


def to_conc(x):
    return np.concatenate([np.exp(x[:6]), x[6:]])


def advance(guess, old_inventory, dt, tableau, lnk, ke, kd, cap=30):
    """One implicit Runge-Kutta step; unknowns are log concentrations."""
    s = len(tableau)
    stage = np.tile(guess, (s, 1))
    for _ in range(cap):
        res, jac = np.zeros(8*s), np.zeros((8*s, 8*s))
        conc = [to_conc(x) for x in stage]
        for i in range(s):
            bal, equi = slice(8*i, 8*i+5), slice(8*i+5, 8*i+8)
            own = slice(8*i, 8*i+8)
            slope = np.concatenate([conc[i][:6], [1.0, 1.0]])
            res[bal] = INVENTORY @ conc[i] - old_inventory
            res[equi] = FAST.T @ stage[i] - lnk
            jac[bal, own] = INVENTORY * slope
            jac[equi, own] = FAST.T
            for j in range(s):
                c = conc[j]
                rate = np.array([ke*c[0], kd*c[2]*c[3]])
                drate = np.zeros((2, 8))
                drate[0, 0] = rate[0]
                drate[1, 2:4] = rate[1]
                weight = dt*tableau[i, j]
                res[bal] -= weight*(SOURCE @ rate)
                jac[bal, 8*j:8*j+8] -= weight*(SOURCE @ drate)
        update = np.linalg.solve(jac, -res)
        stage = stage + update.reshape(s, 8)
        if np.max(np.abs(update)) < 1e-10:
            return stage[-1]
    if cap < 30:
        return stage[-1]
    raise RuntimeError("Newton iteration did not converge")


def start_bath(n, p, lnk):
    kb, kpw, kw = np.exp(lnk)
    ka, kp = kw/kb, kpw*kw
    h = np.sqrt(ka*(p*kp + kw)/n)
    guess = np.append(np.log([n, n*h/ka, p, p*kp/h, h, kw/h]), [0.0, 0.0])
    return advance(guess, np.array([n, p, 0, 0, 0]), 0.0, EULER, lnk, 0, 0)


def age(dt, tableau=RADAU, lnk=LNK, ke=KE, kd=KD, cap=30):
    x = start_bath(N0, P0, lnk)
    path = [to_conc(x)]
    for _ in range(int(round(T_END/dt))):
        x = advance(x, INVENTORY @ to_conc(x), dt, tableau, lnk, ke, kd, cap)
        path.append(to_conc(x))
    return np.array(path)


def audit(path):
    """Largest relative charge, nitrogen, peroxide and equilibrium defects."""
    inv = path @ INVENTORY.T
    ions = path[:, 1] + path[:, 3] + path[:, 4] + path[:, 5]
    law = np.log(path[:, :6]) @ FAST[:6] - LNK
    return np.array([np.max(np.abs(inv[:, 2])/ions),
                     np.max(np.abs(inv[:, 0] + inv[:, 3] - N0))/N0,
                     np.max(np.abs(inv[:, 1] + 2*inv[:, 4] - P0))/P0,
                     np.max(np.abs(law))])


def summary(path):
    return np.column_stack([path[:, 0] + path[:, 1], path[:, 2] + path[:, 3],
                            -np.log10(path[:, 4])])


# Reactions conserve atoms and charge; inventories are blind to fast reactions
assert np.all(ATOMS_AND_CHARGE @ REACTIONS == 0)
assert np.linalg.matrix_rank(REACTIONS) == 5
assert np.all(INVENTORY @ FAST == 0)

# Algebraic Jacobian determinant, symbolically
a, b, c, d, e, f = sp.symbols("a b c d e f", positive=True)
species = [a, b, c, d, e, f]
top = sp.Matrix(3, 6, lambda i, j: int(INVENTORY[i, j])*species[j])
bottom = sp.Matrix(3, 6, lambda i, j: int(FAST[j, i]))
det = top.col_join(bottom).det(method="berkowitz")
beta_sym = a*b/(a+b) + c*d/(c+d) + e + f
assert sp.simplify(det**2 - ((a+b)*(c+d)*beta_sym)**2) == 0


# Independent reference: reduced ODE with a bracketed pH root
def charge(ph, n, p, acid=0.0):
    h = 10.0**-ph
    return n*h/(h+Ka) + h - Kw/h - p*Kp/(h+Kp) - acid


def root_ph(n, p, acid=0.0):
    return brentq(charge, 0.0, 14.0, args=(n, p, acid), xtol=1e-14)


def reduced_rhs(t, y):
    h = 10.0**-root_ph(*y)
    hydroperoxide = y[1]*Kp/(h+Kp)
    return [-KE*y[0]*Ka/(h+Ka), -2*KD*hydroperoxide*(y[1]-hydroperoxide)]


grid = np.arange(0.0, T_END + 0.5*DT, DT)
ref = solve_ivp(reduced_rhs, (0, T_END), [N0, P0], method="DOP853",
                t_eval=grid, rtol=1e-12, atol=1e-13, max_step=10.0).y.T
ref = np.column_stack([ref, [root_ph(*y) for y in ref]])

main = age(DT)
table = summary(main)
defects = audit(main)
assert np.all(defects[:3] < 1e-12) and defects[3] < 1e-11
main_error = np.max(np.abs(table - ref), axis=0)
assert np.all(main_error < 1e-5)

err12 = np.max(np.abs(summary(age(12.0)) - ref[::4]), axis=0)
err6 = np.max(np.abs(summary(age(6.0))[::2] - ref[::4]), axis=0)
orders = np.log2(err12/err6)
assert np.all((orders > 2.6) & (orders < 3.4)), orders

# The audit catches an unconverged solve, but not a low-order method
unconverged = audit(age(DT, cap=1))
assert np.max(unconverged[:3]) > 1e-6
euler_path = age(DT, tableau=EULER)
euler_defects = audit(euler_path)
euler_error = np.max(np.abs(summary(euler_path) - ref), axis=0)
assert np.all(euler_defects[:3] < 1e-12)
assert euler_error[0] > 100*main_error[0]

# Gas inventories against direct quadrature of the fluxes
oxygen_quad = simpson(KD*main[:, 2]*main[:, 3], x=grid)
ammonia_quad = simpson(KE*main[:, 0], x=grid)
assert abs(oxygen_quad/main[-1, 7] - 1) < 1e-5
assert abs(ammonia_quad/main[-1, 6] - 1) < 1e-5


# Differentiated neutrality: slope formula, buffer term and charge drift
def buffer_term(n, p, u):
    h = np.exp(u)
    al, ph = h/(h+Ka), Kp/(h+Kp)
    return n*al*(1-al) + p*ph*(1-ph) + h + Kw/h


def differentiated_rhs(y):
    n, p, u = y
    h = np.exp(u)
    al, ph = h/(h+Ka), Kp/(h+Kp)
    dn, dp = -KE*(1-al)*n, -2*KD*ph*(1-ph)*p**2
    return np.array([dn, dp, -(al*dn - ph*dp)/buffer_term(n, p, u)])


for n, p, ph in [(2.0, 1.4, 9.5), (0.1, 1.0, 8.0), (1.0, 0.01, 11.0)]:
    du = 1e-4
    step_ph = du/np.log(10)
    numeric = (charge(ph-step_ph, n, p) - charge(ph+step_ph, n, p))/(2*du)
    assert abs(numeric/buffer_term(n, p, -ph*np.log(10)) - 1) < 1e-6

c0 = main[0]
metric = FAST[:6].T @ (FAST[:6]/c0[:6, None])
assert np.min(np.linalg.eigvalsh(metric)) > 0
slow_change = SLOW[:6] @ np.array([KE*c0[0], KD*c0[2]*c0[3]])
flux = -np.linalg.solve(metric, FAST[:6].T @ (slow_change/c0[:6]))
hydrogen_slope = (FAST[:6] @ flux + slow_change)[4]/c0[4]
formula_slope = differentiated_rhs([N0, P0, np.log(c0[4])])[2]
assert abs(hydrogen_slope/formula_slope - 1) < 1e-6


def heun_drift(dt):
    y = np.array([N0, P0, np.log(c0[4])])
    worst = 0.0
    for _ in range(int(round(T_END/dt))):
        k1 = differentiated_rhs(y)
        y = y + 0.5*dt*(k1 + differentiated_rhs(y + dt*k1))
        h = np.exp(y[2])
        ions = y[0]*h/(h+Ka) + h + Kw/h + y[1]*Kp/(h+Kp)
        worst = max(worst, abs(charge(-y[2]/np.log(10), y[0], y[1]))/ions)
    return worst


drift6, drift3 = heun_drift(6.0), heun_drift(3.0)
assert 3.0 < drift6/drift3 < 5.5 and drift3 > 1e4*defects[0]


# Finite fast rates: neutrality is not imposed and equilibrium is not assumed
def finite_rate_bath(lam):
    kb, back = Kw/Ka, Kw/Kp
    stoich = REACTIONS[:8]

    def rhs(t, y):
        return stoich @ np.array([
            lam*(kb*y[0] - y[1]*y[5]), lam*(y[2]*y[5] - back*y[3]),
            lam*(Kw - y[4]*y[5]), KE*y[0], KD*y[2]*y[3]])

    def jac(t, y):
        g = np.zeros((5, 8))
        g[0, [0, 1, 5]] = lam*kb, -lam*y[5], -lam*y[1]
        g[1, [2, 3, 5]] = lam*y[5], -lam*back, lam*y[2]
        g[2, [4, 5]] = -lam*y[5], -lam*y[4]
        g[3, 0] = KE
        g[4, [2, 3]] = KD*y[3], KD*y[2]
        return stoich @ g

    y0 = np.array([N0, 0, P0, 0, np.sqrt(Kw), np.sqrt(Kw), 0, 0])
    sol = solve_ivp(rhs, (0, T_END), y0, method="Radau", jac=jac,
                    rtol=1e-8, atol=1e-14)
    assert sol.success
    return sol.y[:, -1], np.max(np.abs(INVENTORY[2] @ sol.y))


slow_kin, q_slow = finite_rate_bath(1e4)
fast_kin, q_fast = finite_rate_bath(1e5)
oh_exact = 10.0**(ref[-1, 2] - pKw)
gap_slow = abs(slow_kin[5]/oh_exact - 1)
gap_fast = abs(fast_kin[5]/oh_exact - 1)
assert 8.0 < gap_slow/gap_fast < 12.0, (gap_slow, gap_fast)
assert max(q_slow, q_fast) < 1e-9

# Buffered-range pH estimate and causal tests
estimate = -0.5*np.log10(Ka*(table[:, 1]*Kp + Kw)/table[:, 0])
estimate_error = np.max(np.abs(estimate - table[:, 2]))
assert estimate_error < 0.02
only_evap = summary(age(DT, kd=0.0))[-1]
only_decomp = summary(age(DT, ke=0.0))[-1]
assert only_evap[2] < table[0, 2] < only_decomp[2]
assert only_decomp[1] < table[-1, 1]

# Frozen initial pH: closed forms, checked by integration
al0, ph0 = c0[1]/N0, c0[3]/P0
frozen_n = N0*np.exp(-KE*(1-al0)*T_END)
frozen_p = P0/(1 + 2*KD*ph0*(1-ph0)*P0*T_END)
frozen = solve_ivp(lambda t, y: [-KE*(1-al0)*y[0],
                                 -2*KD*ph0*(1-ph0)*y[1]**2],
                   (0, T_END), [N0, P0], rtol=1e-10, atol=1e-12).y[:, -1]
assert np.allclose(frozen, [frozen_n, frozen_p], rtol=1e-7)

# Sizes of neglected effects; the material inputs here are rough
dielectric = 64.0
bjerrum = const.e**2/(4*np.pi*const.epsilon_0*dielectric*const.k*TEMP)
debye_a = (0.5*bjerrum*np.sqrt(8*np.pi*bjerrum*const.N_A*1000)/np.log(10))
gamma = 1.0
for _ in range(60):
    lnk_act = LNK - 2*np.log(gamma)*np.array([1, 0, 1])
    start = to_conc(start_bath(N0, P0, lnk_act))
    ionic = 0.5*(start[1] + start[3] + start[4] + start[5])
    root_i = np.sqrt(ionic)
    gamma = 10.0**(-debye_a*(root_i/(1+root_i) - 0.3*ionic))
active = summary(age(DT, lnk=lnk_act))
active_ph = active[:, 2] - np.log10(gamma)
shifted = summary(age(DT, lnk=log_constants(Ka, 10**0.1*Kp, Kw)))[-1]

henry_nh3, henry_h2o2 = 10.0, 4.0e3            # M/atm
p_water, p_co2 = 0.31, 4.0e-4                  # atm
gas_transfer = KE*henry_nh3                    # M/(min atm)
water_lost = gas_transfer*p_water*T_END
volume_lost = water_lost*0.0184                # molar volume in L/mol
peroxide_vapour = gas_transfer*P0/henry_h2o2*T_END
co2_taken = gas_transfer*p_co2*T_END
co2_shift = root_ph(*table[-1, :2], 2*co2_taken) - table[-1, 2]
peroxide_rate = 2*KD*c0[2]*c0[3]
heating = 98.0*peroxide_rate/4.1               # kJ/mol over kJ/(L K)
cooling = (42.0*gas_transfer*p_water + 34.0*KE*c0[0])/4.1
kd_per_kelvin = np.exp(75e3/const.R*(1/TEMP - 1/(TEMP+1))) - 1
wafer_area = 50*2*np.pi*15.0**2                # cm2, fifty 300 mm wafers
silicon = 0.3e-7*wafer_area*2.33/28.09/30.0*T_END
etch_peroxide = 2*silicon

print(f"Initial ammonia N0 = {N0:.2f} M; peroxide P0 = {P0:.2f} M")
print(f"pKa = {pKa:.1f}; pKp = {pKp:.1f}; pKw = {pKw:.1f}")
print(f"ke = {KE:.3f} 1/min; kd = {KD:.3f} L/(mol min)")
print(f"Duration = {T_END:.0f} min; step = {DT:.0f} min")
print("t/min   N/M      P/M      pH      [NH4+]/M  [HO2-]/M  [OH-]/M")
for i in range(0, len(grid), 10):
    print(f"{grid[i]:5.0f} {table[i,0]:8.5f} {table[i,1]:8.5f} "
          f"{table[i,2]:8.5f} {main[i,1]:9.6f} {main[i,3]:9.6f} "
          f"{main[i,5]:10.3e}")
print(f"Ammonia evaporated = {main[-1,6]:.5f} mol per L bath")
print(f"Oxygen formed = {main[-1,7]:.5f} mol per L bath")
print(f"Flux quadratures: NH3 {ammonia_quad:.5f}, O2 {oxygen_quad:.5f} mol/L")
print(f"Initial alpha = {al0:.5f}; peroxide ionized fraction = {ph0:.5f}")
print(f"Initial beta = {buffer_term(N0, P0, np.log(c0[4])):.5f} M")
print(f"Initial d(pH)/dt = {-formula_slope/np.log(10):.3e} 1/min")
print(f"Largest relative charge defect = {defects[0]:.1e}")
print(f"Largest relative nitrogen defect = {defects[1]:.1e}")
print(f"Largest relative peroxide defect = {defects[2]:.1e}")
print(f"Largest log-equilibrium residual = {defects[3]:.1e}")
print("Radau max errors N/M, P/M, pH: "
      + ", ".join(f"{v:.1e}" for v in main_error))
print("Observed orders N, P, pH: " + ", ".join(f"{v:.2f}" for v in orders))
print("Backward Euler max errors N/M, P/M, pH: "
      + ", ".join(f"{v:.1e}" for v in euler_error))
print(f"Backward Euler worst balance defect = {max(euler_defects[:3]):.1e}")
print("One-sweep defects charge, nitrogen, peroxide: "
      + ", ".join(f"{v:.1e}" for v in unconverged[:3]))
print(f"Heun relative charge drift, 6 and 3 min: {drift6:.1e}, {drift3:.1e}")
print(f"Finite-rate [OH-] gap, 1e4 and 1e5 L/(mol min): "
      f"{gap_slow:.2e}, {gap_fast:.2e}")
print(f"Finite-rate largest charge = {max(q_slow, q_fast):.1e} M")
print(f"Buffered-range pH estimate, largest error = {estimate_error:.4f}")
print(f"Evaporation only: final pH = {only_evap[2]:.4f}")
print(f"Decomposition only: final pH = {only_decomp[2]:.4f}, "
      f"P = {only_decomp[1]:.4f} M")
print(f"Frozen pH: final N = {frozen_n:.4f} M, P = {frozen_p:.4f} M")
print(f"Ionic strength = {ionic:.4f} M; Davies gamma = {gamma:.3f}")
print(f"With activity: start pH = {active_ph[0]:.3f}, end pH = "
      f"{active_ph[-1]:.3f}")
print(f"With activity: final N = {active[-1,0]:.4f} M, "
      f"P = {active[-1,1]:.4f} M")
print(f"pKp lower by 0.1: final P = {shifted[1]:.4f} M, pH = {shifted[2]:.4f}")
print(f"Estimated water volume loss = {100*volume_lost:.1f} %")
print(f"Estimated peroxide evaporation = {peroxide_vapour:.4f} M")
print(f"Gas-side upper limit on CO2 uptake = {co2_taken:.4f} M; pH shift as carbonate = "
      f"{co2_shift:.3f}")
print(f"Uncontrolled decomposition heating = {heating:.2f} K/min")
print(f"Uncontrolled evaporative cooling, gas-side limit in dry air = {cooling:.2f} K/min")
print(f"Change of kd per kelvin = {100*kd_per_kelvin:.1f} %")
print(f"Metal-catalysed constant doubling initial loss = "
      f"{peroxide_rate/P0:.2e} 1/min")
print(f"Peroxide used by silicon etching = {etch_peroxide:.2e} M")
print("PASS")
```

Output:

```
Initial ammonia N0 = 2.00 M; peroxide P0 = 1.40 M
pKa = 8.0; pKp = 10.8; pKw = 12.8
ke = 0.010 1/min; kd = 0.030 L/(mol min)
Duration = 120 min; step = 3 min
t/min   N/M      P/M      pH      [NH4+]/M  [HO2-]/M  [OH-]/M
    0  2.00000  1.40000  9.47887  0.064266  0.063788  4.774e-04
   30  1.49669  1.26714  9.43574  0.052936  0.052504  4.323e-04
   60  1.12123  1.16647  9.38907  0.043980  0.043591  3.882e-04
   90  0.84102  1.08842  9.33963  0.036791  0.036445  3.464e-04
  120  0.63176  1.02678  9.28804  0.030952  0.030645  3.076e-04
Ammonia evaporated = 1.36824 mol per L bath
Oxygen formed = 0.18661 mol per L bath
Flux quadratures: NH3 1.36824, O2 0.18661 mol/L
Initial alpha = 0.03213; peroxide ionized fraction = 0.04556
Initial beta = 0.12356 M
Initial d(pH)/dt = -1.367e-03 1/min
Largest relative charge defect = 8.4e-16
Largest relative nitrogen defect = 4.4e-16
Largest relative peroxide defect = 3.2e-16
Largest log-equilibrium residual = 3.6e-15
Radau max errors N/M, P/M, pH: 2.5e-07, 4.7e-08, 7.9e-08
Observed orders N, P, pH: 2.98, 2.98, 2.98
Backward Euler max errors N/M, P/M, pH: 1.1e-02, 2.7e-03, 3.1e-03
Backward Euler worst balance defect = 1.5e-15
One-sweep defects charge, nitrogen, peroxide: 7.3e-06, 9.8e-03, 1.2e-03
Heun relative charge drift, 6 and 3 min: 5.1e-05, 1.2e-05
Finite-rate [OH-] gap, 1e4 and 1e5 L/(mol min): 8.90e-04, 8.90e-05
Finite-rate largest charge = 1.0e-16 M
Buffered-range pH estimate, largest error = 0.0044
Evaporation only: final pH = 9.2195
Decomposition only: final pH = 9.5671, P = 0.9442 M
Frozen pH: final N = 0.6261 M, P = 0.9733 M
Ionic strength = 0.0821 M; Davies gamma = 0.774
With activity: start pH = 9.480, end pH = 9.306
With activity: final N = 0.6392 M, P = 0.9530 M
pKp lower by 0.1: final P = 0.9942 M, pH = 9.2464
Estimated water volume loss = 6.8 %
Estimated peroxide evaporation = 0.0042 M
Gas-side upper limit on CO2 uptake = 0.0048 M; pH shift as carbonate = -0.070
Uncontrolled decomposition heating = 0.12 K/min
Uncontrolled evaporative cooling, gas-side limit in dry air = 0.48 K/min
Change of kd per kelvin = 7.9 %
Metal-catalysed constant doubling initial loss = 3.65e-03 1/min
Peroxide used by silicon etching = 1.41e-03 M
PASS
```
